\section*{Question: complex quasi-energies in 2+1 ionisation of hydrogen}

I am modelling hydrogen atoms in a laser field at 243~nm. Two photons couple 1s to 2s, and one more photon ionises 2s. How do I obtain the complex quasi-energies and the ionisation rate of the ground state? I know that the continuum can be eliminated, but I would like a second derivation that keeps the Hamiltonian Hermitian. What happens to the rate when ionisation of 2s becomes fast compared with the 1s--2s coupling?

\section*{Answer}

With $|a\rangle=$ 1s and $|b\rangle=$ 2s, the effective Hamiltonian is
\begin{equation}
H_{\rm eff}=\hbar\begin{pmatrix}0&\Omega/2\\ \Omega/2&-\delta-i\gamma/2\end{pmatrix},\qquad \gamma=\frac{\sigma I}{\hbar\omega}. \label{heff}
\end{equation}
At fixed coupling on resonance, fast ionisation of 2s lowers the ground-state rate, which tends to $\Omega^2/\gamma$. Both derivations below start from the same model.

\subsection*{Model and conventions}

The laser has angular frequency $\omega$ and constant intensity $I$. The cross-section for ionising 2s is $\sigma$. The two-photon Rabi frequency $\Omega>0$ is defined by the matrix element $\hbar\Omega/2$. The detuning is $\delta=2\omega-\omega_{ba}$, where $\omega_{ba}$ includes the light shifts. Energies are counted from the light-shifted 1s state.

In the rotating frame the amplitude of $b$ carries a factor $e^{2i\omega t}$ and that of the continuum a factor $e^{3i\omega t}$. The continuum states $|k\rangle$ are labelled by their rotating-frame angular frequency $k$, with $\langle k|k'\rangle=\delta(k-k')$. Their coupling $v$ to $b$ is real and independent of $k$, and $k$ runs from $-K$ to $K$ with $K\to\infty$:
\begin{equation}
\frac{H}{\hbar}=-\delta|b\rangle\langle b|+\frac{\Omega}{2}\bigl(|a\rangle\langle b|+|b\rangle\langle a|\bigr)+\int dk\,\Bigl[k|k\rangle\langle k|+v\bigl(|k\rangle\langle b|+|b\rangle\langle k|\bigr)\Bigr].
\end{equation}
Fermi's golden rule gives the rate $2\pi v^2$ out of $b$. The cross-section times the photon flux $I/\hbar\omega$ is the same rate, so $\gamma=2\pi v^2=\sigma I/(\hbar\omega)$.

A quasi-energy is written $\hbar\lambda$, with time factor $e^{-i\lambda t}$. Its width $\Gamma=-2\,{\rm Im}\,\lambda$ is the decay rate of the corresponding population. I use the abbreviation $\mu=\delta+i\gamma/2$.

\subsection*{Derivation 1: eliminate the continuum in time}

The amplitudes obey
\begin{align}
i\dot c_a&=\tfrac{\Omega}{2}c_b, & i\dot c_b&=-\delta c_b+\tfrac{\Omega}{2}c_a+v\!\int\! dk\,c_k, & i\dot c_k&=k c_k+v c_b .
\end{align}
For an initially empty continuum, the last equation integrates to
\begin{equation}
c_k(t)=-iv\int_0^t ds\,e^{-iks}c_b(t-s).
\end{equation}
Inserting this into the equation for $c_b$ and integrating over $k$ first gives
\begin{equation}
v\int_{-K}^{K}dk\,c_k=-i\int_0^t ds\,\frac{2v^2\sin Ks}{s}\,c_b(t-s).
\end{equation}
As $K\to\infty$ the kernel concentrates at $s=0$. Its area is $2v^2\cdot\pi/2=\pi v^2=\gamma/2$, so the right-hand side becomes $-i(\gamma/2)c_b(t)$. The two remaining equations are $i\hbar\,\dot{\mathbf c}=H_{\rm eff}\mathbf c$ with the matrix \eqref{heff}.

Its characteristic equation and roots are
\begin{equation}
\lambda(\lambda+\mu)=\frac{\Omega^2}{4},\qquad
\lambda_\pm=\frac{-\mu\pm\sqrt{\mu^2+\Omega^2}}{2}. \label{roots}
\end{equation}

\textbf{Weak coupling.} For $\Omega\ll|\mu|$, the root that starts at zero is $\lambda_g=\Omega^2/(4\mu)$ to order $\Omega^2$. Hence
\begin{equation}
\Gamma_g=-2\,{\rm Im}\frac{\Omega^2}{4(\delta+i\gamma/2)}=\frac{\Omega^2\gamma}{4\delta^2+\gamma^2}. \label{weak}
\end{equation}

\textbf{Resonance.} For $\delta=0$,
\begin{equation}
\lambda_\pm=-\frac{i\gamma}{4}\pm\frac12\sqrt{\Omega^2-\frac{\gamma^2}{4}}. \label{res}
\end{equation}
The roots coalesce at $\Omega=\gamma/2$. The matrix is then not a multiple of the unit matrix, so it has a single eigenvector: this is an exceptional point. For $\gamma>2\Omega$ the smaller width is
\begin{equation}
\Gamma_g=\frac{\gamma}{2}-\sqrt{\frac{\gamma^2}{4}-\Omega^2}
=\frac{\Omega^2}{\gamma/2+\sqrt{\gamma^2/4-\Omega^2}}\;\longrightarrow\;\frac{\Omega^2}{\gamma}\quad(\gamma\to\infty). \label{slow}
\end{equation}
The denominator grows with $\gamma$, so this width falls as ionisation of 2s gets faster.

For an atom that starts in 1s, the matrix exponential of \eqref{heff} gives
\begin{equation}
c_a(t)=\frac{\lambda_+e^{-i\lambda_-t}-\lambda_-e^{-i\lambda_+t}}{\lambda_+-\lambda_-}. \label{ca}
\end{equation}
At the exceptional point its limit is $c_a=(1+\gamma t/4)\,e^{-\gamma t/4}$.

\subsection*{Derivation 2: real-energy eigenstates of the full Hamiltonian}

Now nothing is eliminated. Let $\hbar\nu$ be a real eigenvalue of $H$, with components $A$, $B$ and $C_k$. Define $\varphi(\tau)=(2\pi)^{-1/2}\int dk\,C_k e^{ik\tau}$. The eigenvalue equations become
\begin{align}
\nu A&=\tfrac{\Omega}{2}B, & \nu B&=-\delta B+\tfrac{\Omega}{2}A+\sqrt\gamma\,\tfrac{\varphi_++\varphi_-}{2}, & \nu\varphi&=-i\varphi'+\sqrt\gamma\,B\,\delta(\tau),
\end{align}
where $\varphi_\pm$ are the values on the two sides of $\tau=0$. Their mean appears because the symmetric limit $K\to\infty$ of a Fourier integral gives the mean at a jump.

Away from $\tau=0$, $\varphi$ is proportional to $e^{i\nu\tau}$. Choose $\varphi_-=(2\pi)^{-1/2}$. The jump condition is $\varphi_+-\varphi_-=-i\sqrt\gamma B$, and the three equations give
\begin{equation}
B=\sqrt{\frac{\gamma}{2\pi}}\,\frac{\nu}{P(\nu)},\quad
A=\sqrt{\frac{\gamma}{2\pi}}\,\frac{\Omega}{2P(\nu)},\quad
\frac{\varphi_+}{\varphi_-}=\frac{P^*(\nu)}{P(\nu)}\equiv T_\nu,\quad
P(\nu)=\nu(\nu+\mu)-\frac{\Omega^2}{4}.
\end{equation}
Here $P^*(\nu)=\nu(\nu+\mu^*)-\Omega^2/4$.

\textbf{Normalisation.} The overlap of the $\varphi$ parts at $\nu$ and $\nu'$ is $\delta(\nu-\nu')+i(T_\nu^*T_{\nu'}-1)/[2\pi(\nu'-\nu)]$. The bound parts contribute
\begin{equation}
A_\nu^*A_{\nu'}+B_\nu^*B_{\nu'}=-\frac{i\,(T_\nu^*T_{\nu'}-1)}{2\pi(\nu'-\nu)},
\end{equation}
which cancels the second term. The states are therefore delta-normalised. A normalisable eigenstate would need $\varphi=0$, hence $B=0$ and then $A=0$, so none exists and the set is complete.

\textbf{Time evolution.} Expanding 1s in these states gives
\begin{equation}
c_a(t)=\int_{-\infty}^{\infty}d\nu\,|A_\nu|^2e^{-i\nu t},\qquad |A_\nu|^2=\frac{\gamma\Omega^2}{8\pi\,|P(\nu)|^2}. \label{spec}
\end{equation}
For $t>0$ the contour closes in the lower half-plane. A zero of $P$ satisfies $\nu+\mu=\Omega^2/(4\nu)$. With ${\rm Im}\,\nu\ge0$ the left side would have a positive imaginary part and the right side would not, so both zeros $\lambda_\pm$ of $P$ lie below the real axis. The zeros of $P^*$ are their conjugates and lie above it.

At a zero of $P$ one has $P^*(\lambda_\pm)=-i\gamma\lambda_\pm$, and the product of the zeros is $\lambda_+\lambda_-=-\Omega^2/4$. With these two relations the residues reproduce \eqref{ca}, so the poles are the quasi-energies.

\textbf{The limits from the spectrum.} For $\Omega\ll|\mu|$ and $|\nu|\ll|\mu|$, $P\simeq\mu\,[\nu-\Omega^2/(4\mu)]$. Then $|A_\nu|^2$ is a Lorentzian of unit area whose full width at half maximum is \eqref{weak}. For $\delta=0$, completing the square in $P=0$ gives
\begin{equation}
\Bigl(\lambda+\frac{i\gamma}{4}\Bigr)^2=\frac{\Omega^2}{4}-\frac{\gamma^2}{16},
\end{equation}
which is \eqref{res}. The coalescence and the limit \eqref{slow} follow from it.

\subsection*{Numbers for the 2+1 scheme}

Two-photon coupling and one-photon ionisation are both linear in intensity: $\Omega=\kappa I$ and $\gamma=\sigma I/(\hbar\omega)$. I take an assumed $\kappa=$ 5 × 10⁻⁴~m$^2$/J and an assumed $\sigma=$ 6 × 10⁻¹⁸~cm$^2$, so the following values belong to this model.

At $I=$ 10¹⁰~W/m$^2$ they give $\Omega=$ 5.00 × 10⁶~s$^{-1}$ and $\gamma=$ 7.34 × 10⁶~s$^{-1}$.
\begin{itemize}
\item On resonance $\Omega/\gamma=$ 0.681, which exceeds $1/2$. Both widths are $\gamma/2=$ 3.67 × 10⁶~s$^{-1}$, and the real parts of $\lambda_\pm$ differ by 3.40 × 10⁶~s$^{-1}$.
\item At $\delta=$ 5 × 10⁷~s$^{-1}$, equation \eqref{weak} gives $\Gamma_g=$ 1.83 × 10⁴~s$^{-1}$, and the full root \eqref{roots} gives 1.81 × 10⁴~s$^{-1}$.
\end{itemize}

The ratio $\Omega/\gamma=\kappa\hbar\omega/\sigma$ does not depend on $I$. With $\delta$ held at zero, changing the intensity therefore does not carry the atom through the exceptional point. For the same $\kappa$, that point requires $\sigma=2\kappa\hbar\omega=$ 8.17 × 10⁻¹⁸~cm$^2$. At fixed $\delta\ne0$ and $I\to0$, equation \eqref{weak} gives $\Gamma_g\to\kappa^2\sigma I^3/(4\hbar\omega\delta^2)$, the cubic law of a three-photon process.

\subsection*{What each route assumes}

\textbf{Both routes} assume two bound states, constant intensity, an atom at rest, no direct ionisation of 1s, and no loss from 2s other than photoionisation. Both also replace the true continuum by a flat one without a threshold. For non-relativistic hydrogen with an infinitely heavy nucleus, the photoelectron energy at this wavelength is 1.70~eV, and in the model above $\hbar\gamma$ is 2.84 × 10⁻⁹ of it.

\textbf{Derivation 1} also assumes that the continuum is empty at $t=0$ and that $c_b$ is continuously differentiable, so that the narrow kernel can be replaced by its area.

\textbf{Derivation 2} uses the Hermiticity of $H$, the completeness of its eigenstates, and $\Omega,\gamma>0$. The complex energies enter through continuation of the spectral density, with $t>0$ fixing the half-plane. The residue formula takes $\lambda_+\ne\lambda_-$, and the exceptional point follows as a limit.